# Why computed flexural phonons of monolayers turn linear or imaginary: a numerical check

```python
# Flexural (ZA) branch of a monolayer: buckled honeycomb with three shells of springs.
# Phi: force constants (eV/A^2), d = r_j - r_i, C(q) = sum Phi exp(i q.d), C u = m w^2 u.
# R[k,a,b,g] = sum_j (Phi_ab d_g - Phi_ag d_b)     rotation residual
# B[a,b,g,l] = -1/2 sum Phi_ab d_g d_l             bracket; Huang: B[abgl] = B[glab]
# Under test: the q^2 term of the zz acoustic stiffness per cell is
#   Kzz = q_g q_l (B[zz,gl]-B[gl,zz]) - 2 w.rho - rho.G.rho,
#   w = q z_k, rho = R[k,a,z,g] q_g, G = pinv C(0).
# It equals A sigma_gl q_g q_l for an invariant, force-free energy, and vanishes when
# rotation and Huang conditions hold; then M w^2 = A kappa q^4 (M = 2m, A = cell area).
import numpy as np
from scipy import constants as sc
from scipy.optimize import least_squares, brentq

m = 30.0
KS = np.array([0.0, 10.0, 2.0, 0.5]); REST = np.array([0.0, 2.0, 3.0, 3.5])
s3 = np.sqrt(3.0)
W = np.sqrt(sc.e / 1e-20 / sc.atomic_mass)      # rad/s per sqrt(eV/A^2/u)
CM = W / (2 * np.pi * sc.c * 100)
NM = sc.e / 1e-20

def dvec(p, ki, kj, l):                          # p = (ax, ay, sy, h)
    s = kj - ki
    return np.stack([p[0] * (l[:, 0] + l[:, 1] / 2), p[1] * s3 / 2 * l[:, 1] + s * p[2],
                     s * p[3]], axis=1)

cand = np.array([(i, j, a, b) for i in (0, 1) for j in (0, 1)
                 for a in range(-3, 4) for b in range(-3, 4)])
flat = np.linalg.norm(dvec((3, 3, s3, 0), cand[:, 0], cand[:, 1], cand[:, 2:]), axis=1)
shell_all = np.full(len(cand), -1)
for n, r in enumerate([0, s3, 3, 2 * s3]):
    shell_all[np.abs(flat - r) < 1e-9] = n
pairs = cand[shell_all > 0]; shell = shell_all[shell_all > 0]
assert len(pairs) == 24
KI, KJ, LL = pairs[:, 0], pairs[:, 1], pairs[:, 2:]

def pair_energy(d):
    return 0.25 * np.sum(KS[shell] * (np.linalg.norm(d, axis=-1) - REST[shell]) ** 2)
def energy(p): return pair_energy(dvec(p, KI, KJ, LL))
def area(p): return p[0] * p[1] * s3 / 2
def force_virial(p):
    d = dvec(p, KI, KJ, LL); r = np.linalg.norm(d, axis=1)
    t = KS[shell] * (r - REST[shell]) / r
    return (t[:, None] * d)[KI == 1].sum(0), 0.5 * np.sum(t * d[:, 0] ** 2)
def newton(f, x):
    x = np.array(x, float)
    for _ in range(30):
        J = np.array([(f(x + 1e-6 * e) - f(x - 1e-6 * e)) / 2e-6 for e in np.eye(len(x))]).T
        x = x - np.linalg.solve(J, f(x))
    assert np.abs(f(x)).max() < 1e-12
    return x
def res0(x):
    F, v = force_virial((x[0], x[0], x[0] / s3, x[1])); return np.array([F[2], v])
a0, h0 = newton(res0, [3, 1]); p0 = (a0, a0, a0 / s3, h0)
def strained(ex, ey):
    ax, ay = a0 * (1 + ex), a0 * (1 + ey)
    x = newton(lambda x: force_virial((ax, ay, x[0], x[1]))[0][1:], [ay / s3, h0])
    return (ax, ay, x[0], x[1])
def stress_fd(p, e=1e-5):
    sx = energy((p[0] * (1 + e),) + tuple(p[1:])) - energy((p[0] * (1 - e),) + tuple(p[1:]))
    sy = (energy((p[0], p[1] * (1 + e), p[2] * (1 + e), p[3]))
          - energy((p[0], p[1] * (1 - e), p[2] * (1 - e), p[3])))
    return np.array([sx, sy]) / (2 * e * area(p))

def make(p, idx, Phi):
    return dict(p=p, idx=idx, d=dvec(p, idx[:, 0], idx[:, 1], idx[:, 2:]), Phi=Phi)
def spring_fc(p, maxshell=3):
    keep = shell <= maxshell
    d = dvec(p, KI, KJ, LL)[keep]; r = np.linalg.norm(d, axis=1); k = KS[shell[keep]]
    t = k * (r - REST[shell[keep]]) / r
    Phi = -(((k - t) / r ** 2)[:, None, None] * d[:, :, None] * d[:, None, :]
            + t[:, None, None] * np.eye(3))
    on = np.array([-Phi[KI[keep] == i].sum(0) for i in (0, 1)])
    idx = np.vstack([pairs[keep], [[0, 0, 0, 0], [1, 1, 0, 0]]])
    return make(p, idx, np.concatenate([Phi, on]))
def fold(fc, N=2):                               # N x N supercell, Wigner-Seitz weights
    acc = {}
    for (i, j, a, b), P in zip(fc['idx'], fc['Phi']):
        key = (i, j, a % N, b % N); acc[key] = acc.get(key, 0) + P
    dist = np.linalg.norm(dvec(fc['p'], cand[:, 0], cand[:, 1], cand[:, 2:]), axis=1)
    idx, Phi = [], []
    for (i, j, a, b), P in acc.items():
        sel = (cand[:, 0] == i) & (cand[:, 1] == j) & (cand[:, 2] % N == a) & (cand[:, 3] % N == b)
        sel &= dist < dist[sel].min() + 1e-8
        for c in cand[sel]:
            idx.append(c); Phi.append(P / sel.sum())
    return make(fc['p'], np.array(idx), np.array(Phi))

def assemble(fc, wgt):
    C = np.zeros((6, 6), dtype=wgt.dtype)
    for (i, j, _, _), P, x in zip(fc['idx'], fc['Phi'], wgt):
        C[3 * i:3 * i + 3, 3 * j:3 * j + 3] += x * P
    return C
def Cq(fc, q): return assemble(fc, np.exp(1j * fc['d'] @ q))
def rot(fc, Phi=None):
    Phi = fc['Phi'] if Phi is None else Phi
    X = np.einsum('nab,ng->nabg', Phi, fc['d']); X = X - X.transpose(0, 1, 3, 2)
    return np.array([X[fc['idx'][:, 0] == i].sum(0) for i in (0, 1)])
def huang(fc, Phi=None):
    Phi = fc['Phi'] if Phi is None else Phi
    B = -0.5 * np.einsum('nab,ng,nl->abgl', Phi, fc['d'], fc['d'])
    return B - B.transpose(2, 3, 0, 1)
def project(fc, groups):
    look = {tuple(c): n for n, c in enumerate(fc['idx'])}
    perm = [look[(j, i, -a, -b)] for i, j, a, b in fc['idx']]
    inv = [look[(1 - i, 1 - j, -a, -b)] for i, j, a, b in fc['idx']]
    def res(P):
        out = [P - P[perm].transpose(0, 2, 1)] + [P[fc['idx'][:, 0] == i].sum(0) for i in (0, 1)]
        if 'R' in groups: out.append(rot(fc, P))
        if 'H' in groups: out.append(huang(fc, P))
        if 'I' in groups: out.append(P - P[inv])
        return np.concatenate([o.ravel() for o in out])
    sh = fc['Phi'].shape; x = fc['Phi'].ravel().copy()
    L = np.array([res(e.reshape(sh)) for e in np.eye(x.size)]).T
    Lp = np.linalg.pinv(L, rcond=1e-10)
    for _ in range(2): x = x - Lp @ (L @ x)
    assert np.abs(L @ x).max() < 1e-11
    return make(fc['p'], fc['idx'], x.reshape(sh))

T = np.vstack([np.eye(3), np.eye(3)]); Q = np.vstack([np.eye(3), -np.eye(3)]) / np.sqrt(2)
def za(fc, q):                                   # m w^2 and vector of the most z-like translation
    ev, v = np.linalg.eigh(Cq(fc, q)); n = np.argmax(np.abs(v[2] + v[5]))
    return ev[n], v[:, n]
def rich(f, q): return (4 * f(q) - f(2 * q)) / 3
def q2_diag(fc, n): return rich(lambda q: 2 * za(fc, q * n)[0] / q ** 2, 1e-3)
def schur(fc, n):                                # real q^2 part of the exact Schur complement
    def f(q):
        C = Cq(fc, q * n); X = Q.T @ C @ T
        return (T.T @ C @ T - X.conj().T @ np.linalg.solve(Q.T @ C @ Q, X)).real / q ** 2
    return rich(f, 1e-3)
def gam(fc): return np.linalg.pinv(assemble(fc, np.ones(len(fc['d']))), rcond=1e-10)
def K_formula(fc, n):
    x = fc['d'] @ n; Y = assemble(fc, x) @ T
    return T.T @ assemble(fc, -0.5 * x ** 2) @ T - Y.T @ gam(fc) @ Y
def parts(fc, n):
    h = fc['p'][3]; w = np.concatenate([-h / 2 * n, h / 2 * n])
    rho = (rot(fc)[:, :, 2, :] @ n).ravel()
    return np.array([n @ huang(fc)[2, 2] @ n, -2 * w @ rho, -rho @ gam(fc) @ rho])
def expo(fc, n, q=5e-3): return np.log2(abs(za(fc, 2 * q * n)[0] / za(fc, q * n)[0]))
def kappa(fc, n): return rich(lambda q: 2 * za(fc, q * n)[0] / q ** 4, 1e-2) / area(fc['p'])
def cm(lam): return np.sign(lam) * np.sqrt(abs(lam) / m) * CM

ex = np.array([1.0, 0, 0]); ng = np.array([np.cos(0.4), np.sin(0.4), 0])
exact = spring_fc(p0); A0 = area(p0)
pt, pc, pu = strained(1e-3, 1e-3), strained(-1e-3, -1e-3), strained(1e-2, 0)
tens, comp, uni = spring_fc(pt), spring_fc(pc), spring_fc(pu)
cut, folded = spring_fc(p0, 2), fold(exact)
rng = np.random.default_rng(1); noise = 0.01
raw = make(p0, exact['idx'], exact['Phi'] + noise * rng.standard_normal(exact['Phi'].shape))
noisy, noisy_inv = project(raw, ''), project(raw, 'I')

# exact model: conditions hold, stable, quartic, isotropic kappa
assert np.abs(rot(exact)).max() < 1e-10 and np.abs(huang(exact)).max() < 1e-10
b1 = 2 * np.pi * np.array([1 / a0, -1 / (s3 * a0), 0]); b2 = 2 * np.pi * np.array([0, 2 / (s3 * a0), 0])
assert min(np.linalg.eigvalsh(Cq(exact, (i * b1 + j * b2) / 12))[0]
           for i in range(12) for j in range(12) if i or j) > 0
k0 = kappa(exact, ex)
assert abs(expo(exact, ng) - 4) < 0.01 and abs(kappa(exact, ng) / k0 - 1) < 1e-4

# kappa from the full energy of a relaxed cylinder
def tube(R0):
    zs = np.array([-0.5, 0.5]); d0 = dvec((a0, a0, 0, 0), KI, KJ, LL)
    def res(x):
        ri, rj = R0 * (1 + x[0]) + zs[KI] * x[1], R0 * (1 + x[0]) + zs[KJ] * x[1]
        y = d0[:, 1] * (1 + x[2]) + (KJ - KI) * x[3]
        r = np.sqrt((ri - rj) ** 2 + 4 * ri * rj * np.sin(d0[:, 0] / (2 * R0)) ** 2 + y ** 2)
        return np.sqrt(KS[shell] / 2) * (r - REST[shell])
    s = least_squares(res, [0, h0, 0, a0 / s3], jac='3-point', xtol=1e-14, ftol=1e-14, gtol=1e-14)
    return 2 * (R0 * (1 + s.x[0])) ** 2 * (s.cost - energy(p0)) / A0
ktube = (4 * tube(200.0) - tube(100.0)) / 3
assert abs(ktube / k0 - 1) < 1e-3

# decomposition of Kzz against the numerical Schur complement
for fc in (tens, comp, uni, cut, folded, noisy, noisy_inv):
    for n in (ex, ng):
        assert abs(parts(fc, n).sum() - schur(fc, n)[2, 2]) < 1e-6
# 3x3 long-wave matrix against full diagonalization
for fc in (cut, folded, noisy_inv):
    ev, v = np.linalg.eigh(K_formula(fc, ng))
    assert abs(ev[np.argmax(np.abs(v[2]))] - q2_diag(fc, ng)) < 1e-6
# off-diagonal elements once rotation holds
nR = project(raw, 'R'); off = np.einsum('agl,g,l->a', huang(nR)[:, 2], ng, ng)
assert np.abs(off - schur(nR, ng)[:, 2]).max() < 1e-6 and np.abs(off[:2]).max() > 1e-3
# term linear in q without inversion and rotation
lin = np.linalg.eigvalsh(1j * T.T @ assemble(noisy, noisy['d'] @ ex) @ T)[0]
assert lin < -1e-3
assert abs(2 * np.linalg.eigvalsh(Cq(noisy, 1e-7 * ex))[0] / 1e-7 / lin - 1) < 1e-2
# stress: finite differences of the energy against the phonon slope
for p, fc in ((pt, tens), (pc, comp), (pu, uni)):
    s = stress_fd(p)
    assert np.abs(rot(fc)).max() < 1e-10
    for n in (ex, ng):
        assert abs(q2_diag(fc, n) / (area(p) * (s @ n[:2] ** 2)) - 1) < 1e-4
st, scm = stress_fd(pt)[0], stress_fd(pc)[0]
qstar = np.sqrt(-scm / k0); qzero = brentq(lambda q: za(comp, q * ex)[0], 0.01, 0.3)
assert abs(qzero / qstar - 1) < 0.05            # q^6 terms, relative size ~ (q* h)^2
# frozen phonon in the compressed layer, from the full energy
N = 60; qf = b1 * a0 / pc[0] / N; lam, v = za(comp, qf); v = v.reshape(2, 3)
d = dvec(pc, KI, KJ, LL); tau = np.array([[0, 0, 0], [0, pc[2], 0]])
ri = np.arange(N)[:, None, None] * np.array([pc[0], 0, 0]) + tau[KI]
du = (v[KJ] * np.exp(1j * (ri + d) @ qf)[..., None] - v[KI] * np.exp(1j * ri @ qf)[..., None]).real
eps = 3e-3
lam_fp = (pair_energy(d + eps * du) + pair_energy(d - eps * du)
          - 2 * pair_energy(d + 0 * du)) / eps ** 2 * 2 / N
assert lam < 0 and abs(lam_fp / lam - 1) < 1e-3
# folding: exact at commensurate q, Huang kept, rotation broken; cut: both broken
for q in (0 * b1, b1 / 2, b2 / 2, (b1 + b2) / 2):
    assert np.abs(Cq(folded, q) - Cq(exact, q)).max() < 1e-11
assert np.abs(huang(folded)).max() < 1e-10 and np.abs(rot(folded)).max() > 0.1
assert q2_diag(folded, ex) > 0 and abs(expo(folded, ex, 1e-3) - 2) < 0.01
assert q2_diag(cut, ex) < 0 and abs(expo(cut, ex, 1e-3) - 2) < 0.01
# projection: either condition alone fails, both succeed
cR, cH = project(cut, 'R'), project(cut, 'H')
assert abs(q2_diag(cR, ex)) > 1e-4 and abs(q2_diag(cH, ex)) > 1e-4
fixed = {nm: project(fc, 'RH') for nm, fc in
         (('cut', cut), ('folded', folded), ('noise', noisy), ('tension', tens))}
for fc in fixed.values():
    for n in (ex, ng):
        assert abs(expo(fc, n) - 4) < 0.01 and kappa(fc, n) > 0

print(f"inputs: m = {m} u, k = {KS[1:]} eV/A^2, rest = {REST[1:]} A")
print(f"inputs: strain +-0.001, noise {noise} eV/A^2, tube radii 100, 200 A")
print(f"relaxed a = {a0:.5f} A, h = {h0:.5f} A, area = {A0:.4f} A^2")
r0 = np.linalg.norm(dvec(p0, KI, KJ, LL), axis=1)
for n in (1, 2, 3):
    r = r0[shell == n][0]
    print(f"shell {n}: r = {r:.5f} A, tension = {KS[n]*(r-REST[n]):+.5f} eV/A")
gv = np.linalg.eigvalsh(Cq(exact, 0 * ex))[3:]
print("optical modes at Gamma (cm^-1):", " ".join(f"{cm(x):.1f}" for x in gv))
Ke = np.linalg.eigvalsh(K_formula(exact, ex))
print(f"in-plane K/q^2: TA {Ke[1]:.3f} eV, LA {Ke[2]:.3f} eV")
Bxz = -0.5 * np.sum(exact['Phi'][:, 0, 0] * exact['d'][:, 2] ** 2)
Bzx = -0.5 * np.sum(exact['Phi'][:, 2, 2] * exact['d'][:, 0] ** 2)
print(f"exact: [zz,xx] = {Bzx:.5f} eV, [xx,zz] = {Bxz:.5f} eV")
print(f"kappa: phonons {k0:.5f} eV, cylinder {ktube:.5f} eV")
print(f"w/q^2 = {cm(k0*A0/2):.2f} cm^-1 A^2, exponent of w^2 = {expo(exact, ex):.4f}")
print(f"tension: sigma = {st:+.6f} eV/A^2 = {st*NM:+.4f} N/m")
print(f"compression: sigma = {scm:+.6f} eV/A^2 = {scm*NM:+.4f} N/m")
print(f"q*: formula {qstar:.4f} 1/A, zero of w^2 {qzero:.4f} 1/A")
su = stress_fd(pu)
print(f"uniaxial 0.01: sxx = {su[0]:.6f}, syy = {su[1]:.6f} eV/A^2")
print(f"frozen phonon |q| = {np.linalg.norm(qf):.4f} 1/A: m w^2 = {lam_fp:.4e} (energy), {lam:.4e} (diag) eV/A^2")
print("q along x, eV: Huang part, -2w.rho, -rho.G.rho, Kzz/q^2, diagonalization")
for nm, fc in (('tension', tens), ('compress', comp), ('cut', cut), ('folded', folded),
               ('noise+inv', noisy_inv), ('cut,R only', cR), ('cut,H only', cH)):
    t = parts(fc, ex)
    print(f"  {nm:10s} {t[0]:+.5f} {t[1]:+.5f} {t[2]:+.5f} {t.sum():+.5f} {q2_diag(fc, ex):+.5f}")
print(f"R[A,x,z,x]: cut {rot(cut)[0,0,2,0]:+.5f}, folded {rot(folded)[0,0,2,0]:+.5f} eV/A")
for nm, fc in (('tension', tens), ('folded', folded)):
    print(f"spurious or real ZA velocity, {nm}: {np.sqrt(q2_diag(fc, ex)/(2*m))*W*1e-10:.0f} m/s")
print(f"noise without inversion: M w^2/|q| = {lin:+.5f} eV/A")
for nm, src in (('cut', cut), ('folded', folded), ('noise', noisy), ('tension', tens)):
    fc = fixed[nm]
    print(f"projected {nm}: max change {np.abs(fc['Phi']-src['Phi']).max():.4f} eV/A^2, "
          f"exponent {expo(fc, ex):.4f}, kappa {kappa(fc, ex):.4f} eV")
qs = (0.01, 0.02, 0.05, 0.1, 0.2)
print("ZA in cm^-1 (negative = imaginary), q along x in 1/A:", qs)
for nm, fc in (('exact', exact), ('tension', tens), ('compress', comp), ('cut', cut),
               ('folded', folded), ('noise+inv', noisy_inv), ('cut fix', fixed['cut']),
               ('folded fix', fixed['folded']), ('noise fix', fixed['noise'])):
    print(f"  {nm:10s}", " ".join(f"{cm(za(fc, q*ex)[0]):8.4f}" for q in qs))
print("M-point lowest mode (cm^-1): exact, folded, folded fix:",
      " ".join(f"{cm(np.linalg.eigvalsh(Cq(f, b2/2))[0]):.2f}" for f in (exact, folded, fixed['folded'])))
print("OK")
```

It prints:

```
inputs: m = 30.0 u, k = [10.   2.   0.5] eV/A^2, rest = [2.  3.  3.5] A
inputs: strain +-0.001, noise 0.01 eV/A^2, tube radii 100, 200 A
relaxed a = 2.99004 A, h = 1.00461 A, area = 7.7426 A^2
shell 1: r = 1.99734 A, tension = -0.02660 eV/A
shell 2: r = 2.99004 A, tension = -0.01991 eV/A
shell 3: r = 3.59579 A, tension = +0.04790 eV/A
optical modes at Gamma (cm^-1): 373.9 464.3 464.3
in-plane K/q^2: TA 17.713 eV, LA 46.846 eV
exact: [zz,xx] = 12.00317 eV, [xx,zz] = 12.00317 eV
kappa: phonons 1.29518 eV, cylinder 1.29518 eV
w/q^2 = 213.19 cm^-1 A^2, exponent of w^2 = 3.9998
tension: sigma = +0.007518 eV/A^2 = +0.1205 N/m
compression: sigma = -0.007533 eV/A^2 = -0.1207 N/m
q*: formula 0.0763 1/A, zero of w^2 0.0762 1/A
uniaxial 0.01: sxx = 0.060627, syy = 0.014599 eV/A^2
frozen phonon |q| = 0.0405 1/A: m w^2 = -3.4136e-05 (energy), -3.4136e-05 (diag) eV/A^2
q along x, eV: Huang part, -2w.rho, -rho.G.rho, Kzz/q^2, diagonalization
  tension    +0.05833 +0.00000 -0.00000 +0.05833 +0.05833
  compress   -0.05821 -0.00000 -0.00000 -0.05821 -0.05821
  cut        -0.19784 -0.08066 -0.00014 -0.27865 -0.27874
  folded     +0.00000 +1.35852 -0.03844 +1.32008 +1.30186
  noise+inv  +0.05295 -0.07894 -0.00025 -0.02624 -0.02634
  cut,R only -0.20265 +0.00000 -0.00000 -0.20265 -0.20266
  cut,H only +0.00000 -0.09490 -0.00020 -0.09510 -0.09523
R[A,x,z,x]: cut -0.04014, folded +0.67614 eV/A
spurious or real ZA velocity, tension: 306 m/s
spurious or real ZA velocity, folded: 1447 m/s
noise without inversion: M w^2/|q| = -0.07426 eV/A
projected cut: max change 0.0214 eV/A^2, exponent 3.9998, kappa 1.2986 eV
projected folded: max change 0.0407 eV/A^2, exponent 3.9998, kappa 1.2997 eV
projected noise: max change 0.0061 eV/A^2, exponent 3.9998, kappa 1.2902 eV
projected tension: max change 0.0045 eV/A^2, exponent 3.9998, kappa 1.2889 eV
ZA in cm^-1 (negative = imaginary), q along x in 1/A: (0.01, 0.02, 0.05, 0.1, 0.2)
  exact        0.0213   0.0852   0.5319   2.1155   8.2732
  tension      0.1640   0.3361   0.9702   2.6607   8.8545
  compress    -0.1610  -0.3134  -0.6116   1.3701   7.6490
  cut         -0.3548  -0.7055  -1.6923  -2.8275   4.4147
  folded       0.7683   1.5379   3.8662   7.8809  16.8273
  noise+inv   -0.1072  -0.2011  -0.1188   1.8176   8.0001
  cut fix      0.0213   0.0854   0.5323   2.1132   8.2075
  folded fix   0.0214   0.0854   0.5327   2.1172   8.2570
  noise fix    0.0213   0.0851   0.5309   2.1115   8.2571
M-point lowest mode (cm^-1): exact, folded, folded fix: 146.75 146.75 144.06
OK
```
